# Collapse of a Twisted Homobilayer Moire into Stripes under Uniaxial Heterostrain: a numerical check

```python
# RESULT UNDER TEST: a rigid homobilayer with relative twist theta and uniaxial
# heterostrain e (Poisson ratio nu) has parallel moire wavevectors, to first
# order, when |theta| = |e| sqrt(nu), for any direction of the strain axis.
# Symbols: G = layer reciprocal vectors, F = deformation of layer 2,
# E = first-order part of F - 1, g = moire wavevectors, alpha = strain-axis angle,
# w = direction in which stacking moves, m = direction across the stripes,
# n = direction along the stripes. Lengths in nm, energies in eV inside.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize

a = 0.316
Gabs = 4 * np.pi / (np.sqrt(3) * a)
G = Gabs * np.array([[1, 0], [-0.5, np.sqrt(3) / 2], [-0.5, -np.sqrt(3) / 2]])
lattice = 2 * np.pi * np.linalg.inv(G[:2])       # columns are lattice vectors
cell_area = abs(np.linalg.det(lattice))
J = np.array([[0.0, -1.0], [1.0, 0.0]])
one = np.eye(2)


def rot(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


def unit(t):
    return np.array([np.cos(t), np.sin(t)])


def strain(e, nu, alpha):
    return rot(alpha) @ np.diag([e, -nu * e]) @ rot(-alpha)


def exact_g(theta, e, nu, alpha, shared=False):
    """Moire wavevectors (rows) from the two exact reciprocal lattices."""
    S = strain(e, nu, alpha)
    if shared:
        upper = rot(theta / 2) @ (one + S / 2)
        lower = rot(-theta / 2) @ (one - S / 2)
    else:
        upper, lower = rot(theta) @ (one + S), one
    return G @ np.linalg.inv(lower) - G @ np.linalg.inv(upper)


def cross(g):
    return g[0, 0] * g[1, 1] - g[0, 1] * g[1, 0]


# First-order wavevectors: the error must fall fourfold when e and theta halve.
errors = []
for scale in (1.0, 0.5):
    e, t = 0.004 * scale, 0.003 * scale
    approx = G @ (strain(e, 0.3, 0.4) + t * J)
    errors.append(np.abs(exact_g(t, e, 0.3, 0.4) - approx).max())
assert 3.5 < errors[0] / errors[1] < 4.5

# Collapse twist by root finding on exact lattices, many directions and ratios.
for nu in (0.05, 0.25, 0.45):
    for e in (0.002, 0.02):
        for alpha in (0.0, 0.37, 1.1):
            first = e * np.sqrt(nu)
            root = brentq(lambda t: cross(exact_g(t, e, nu, alpha)),
                          0.5 * first, 1.5 * first, xtol=1e-14)
            assert abs(root / first - 1 + (1 - nu) * e / 4) < e**2
            closed = np.arccos(1 - nu * e**2 / (2 + (1 - nu) * e))
            assert abs(root / closed - 1) < 1e-7
            root = brentq(lambda t: cross(exact_g(t, e, nu, alpha, True)),
                          0.5 * first, 1.5 * first, xtol=1e-14)
            assert abs(root / (2 * np.arctan(first / 2)) - 1) < 1e-7

# A negative Poisson ratio gives no collapse at any small twist.
assert min(cross(exact_g(t, 0.02, -0.2, 0.3)) / cross(G)
           for t in np.linspace(-0.05, 0.05, 201)) > 0

# Moire cell area on both sides of the collapse.
for t in (0.0005, 0.005):
    area = (2 * np.pi)**2 / abs(cross(exact_g(t, 0.002, 0.25, 0.3)))
    assert abs(area * abs(t**2 - 0.25 * 0.002**2) / cell_area - 1) < 0.01

# Registry of explicit layer-2 sites must depend on the coordinate across stripes.
# The patch is wide enough for the slowest of the three phases to vary visibly.
e, nu, alpha = 0.001, 0.25, 0.3
beta = np.arctan(np.sqrt(nu))
idx = np.arange(-800, 801, 20)
cells = np.array([[i, j] for i in idx for j in idx])
sites = cells @ lattice.T @ (rot(e * np.sqrt(nu)) @ (one + strain(e, nu, alpha))).T
for Gj in G:
    phase = e * (1 + nu) * (Gj @ unit(alpha + beta)) * (sites @ unit(alpha - beta))
    assert np.abs(np.exp(1j * sites @ Gj) - np.exp(1j * phase)).max() < 0.05
    assert np.ptp(phase) > 2 * np.pi / 3

# Worked example: rough round parameters for Gamma-valley holes in bilayer MoS2.
e, nu, mass, V1 = 0.02, 0.25, 1.0, 0.040
theta = e * np.sqrt(nu)
beta = np.arctan(np.sqrt(nu))
alpha = -beta                                  # to first order, stacking then moves along G[0]
w, m, n = unit(alpha + beta), unit(alpha - beta), unit(alpha - beta + np.pi / 2)
E = strain(e, nu, alpha) + theta * J
size = np.linalg.svd(E)[1][0]
assert abs(size - e * (1 + nu)) < 1e-12 and np.abs(E @ n).max() < 1e-12
period = np.sqrt(3) * a / size
kin = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18


def hole_potential(d, V3=0.0):
    p = d @ G.T
    return 2 * V1 * np.cos(p).sum(-1) + 2 * V3 * np.cos(2 * p).sum(-1)


def levels(U, q, count=6, cut=20):
    """Miniband energies from potential samples over one period."""
    c = np.fft.fft(U) / len(U)
    k = np.arange(-cut, cut + 1)
    H = c[(k[:, None] - k[None, :]) % len(U)]
    H = H + np.diag(kin * (q + 2 * np.pi * k / period)**2)
    return np.linalg.eigvalsh(H)[:count]


N = 128
s = np.arange(N) * period / N
path = np.outer(s, E @ m)
U = hole_potential(path)
E0 = levels(U, 0.0)
Epi = levels(U, np.pi / period)

# Levels again on a real-space grid.
M = 600
h = period / M
fine = hole_potential(np.outer(np.arange(M) * h, E @ m))
H = np.diag(fine + 2 * kin / h**2)
i = np.arange(M)
H[i, (i + 1) % M] -= kin / h**2
H[(i + 1) % M, i] -= kin / h**2
assert np.abs(np.linalg.eigvalsh(H)[:3] - E0[:3]).max() < 2e-5

# Two-dimensional calculation: motion along the stripes must be free.
box, q, kt = 10.0, 0.3 * np.pi / period, 0.1
ss, tt = np.meshgrid(np.arange(64) * period / 64, np.arange(16) * box / 16,
                     indexing="ij")
points = ss[..., None] * m + tt[..., None] * n
C = np.fft.fft2(hole_potential(points @ E.T)) / (64 * 16)
kk = np.array([[i, j] for i in range(-15, 16) for j in range(-2, 3)])
diff = kk[:, None, :] - kk[None, :, :]
H2 = C[diff[..., 0] % 64, diff[..., 1] % 16]
H2 = H2 + np.diag(kin * ((q + 2 * np.pi * kk[:, 0] / period)**2
                         + (kt + 2 * np.pi * kk[:, 1] / box)**2))
separate = np.sort(np.add.outer(
    levels(U, q), kin * (kt + 2 * np.pi * np.arange(-2, 3) / box)**2).ravel())
assert np.abs(np.linalg.eigvalsh(H2)[:5] - separate[:5]).max() < 2e-5

# A rigid shift across the stacking path changes the potential itself.
side = J @ w
shifted = hole_potential(path + side * a / 4)
assert abs(np.ptp(fine) - 9 * V1) < 1e-4
assert abs(np.ptp(shifted) - 4 * V1) < 1e-4

# Beat lengths: distance along stripes over which stacking drifts sideways by a.
# Half of it already restores the pattern, moved by half a period across stripes.
# Two causes: second-order terms, and a twist error.
F = rot(theta) @ (one + strain(e, nu, alpha))
beat_second = a / np.linalg.svd(one - np.linalg.inv(F))[1][1]
slip = np.radians(0.01)
beat_twist = a / np.linalg.svd(E + slip * J)[1][1]
assert abs(beat_twist * 2 * theta * slip / (a * size) - 1) < 0.05

# Relaxation of the stripe profile; the layers move by +u/2 and -u/2.
young, adhesion = 130.0, 0.014                 # N/m, eV per cell; rough
to_cell = 1e-18 / const.e * cell_area
K = to_cell * young * (np.outer(m, m) / (1 - nu**2)
                       + np.outer(n, n) / (2 * (1 + nu)))
step = period / N


def energy(x):
    u = x.reshape(N, 2)
    du = np.roll(u, -1, axis=0) - u
    stress = du @ K / step**2
    p = (path + u) @ G.T
    value = 0.25 * np.sum(du * stress) + adhesion * np.cos(p).sum()
    grad = 0.5 * (np.roll(stress, 1, axis=0) - stress) - adhesion * np.sin(p) @ G
    return value, grad.ravel()


rng = np.random.default_rng(1)
x0, direction = 0.02 * rng.normal(size=2 * N), rng.normal(size=2 * N)
slope = (energy(x0 + 1e-6 * direction)[0] - energy(x0 - 1e-6 * direction)[0]) / 2e-6
exact_slope = energy(x0)[1] @ direction
assert abs(slope - exact_slope) < 1e-4 * np.linalg.norm(energy(x0)[1])
runs = []
for offset in (0.01, a / 4, -a / 4):
    start = np.tile(side * offset, (N, 1)).ravel()
    runs.append(minimize(energy, start, jac=True, method="L-BFGS-B",
                         options=dict(maxiter=5000, maxfun=20000, ftol=1e-15,
                                      gtol=1e-7, maxcor=30)))
best = min(runs, key=lambda r: r.fun)
assert np.abs(energy(best.x)[1]).max() < 1e-3
assert best.fun < energy(np.zeros(2 * N))[0]
u = best.x.reshape(N, 2)
Ur = hole_potential(path + u)
R0, Rpi = levels(Ur, 0.0), levels(Ur, np.pi / period)
U3 = hole_potential(path, 0.010)
H0, Hpi = levels(U3, 0.0), levels(U3, np.pi / period)


def gap(x, y, lower):
    return min(x[lower + 1], y[lower + 1]) - max(x[lower], y[lower])


assert abs(Epi[0] - E0[0]) < 1e-9
theta_one = np.arccos(1 - nu * e**2 / (2 + (1 - nu) * e))
other = 2 * np.pi / np.linalg.norm(G @ (strain(e, nu, 0) + theta * J), axis=1)
offset_layer = 3.0 * (1 - nu) * e
edge_shift = np.hypot(0.3, offset_layer / 2) - 0.3
kT = const.k / const.e * 1e3

print(f"lattice constant (rough input): {a:.3f} nm")
print(f"Poisson ratio (rough input): {nu:.2f}")
print(f"heterostrain (input): {100*e:.1f} %")
print(f"hole mass (rough input): {mass:.1f} m_e")
print(f"first-star potential V1 (rough input): {1e3*V1:.0f} meV")
print(f"collapse twist, first order: {theta:.5f} rad = {np.degrees(theta):.4f} deg")
print(f"exact collapse twist, one layer strained: {theta_one:.6f} rad")
print(f"exact collapse twist, strain shared: {2*np.arctan(theta/2):.7f} rad")
print(f"stripe angle from strain axis, first order: {90-np.degrees(beta):.2f} deg")
print(f"strain axis angle from chosen G: {np.degrees(alpha):.2f} deg")
print(f"stacking gradient e(1+nu): {size:.4f} (no unit)")
print(f"stripe period, first order: {period:.2f} nm")
print("first-order wavelengths, strain axis along G: "
      + ", ".join(f"{x:.2f}" for x in other) + " nm")
print(f"hole potential minimum: {1e3*fine.min():.1f} meV")
print(f"hole potential maximum: {1e3*fine.max():.1f} meV")
print(f"potential midway between AB and BA: {1e3*fine[M//2]:.1f} meV")
print("lowest four levels at q=0: "
      + ", ".join(f"{1e3*x:.2f}" for x in E0[:4]) + " meV")
print(f"gap, minibands 1 to 2: {1e3*gap(E0, Epi, 0):.2f} meV")
print(f"gap, minibands 2 to 3: {1e3*gap(E0, Epi, 1):.2f} meV")
print(f"width of miniband 1 is below: {1e-9*1e3:.0e} meV")
print(f"kinetic energy along stripe at k=0.1/nm: {1e3*kin*0.01:.3f} meV")
print("NEGLECTED EFFECTS")
print(f"beat along stripe, second order, one layer: {beat_second/1e3:.2f} um")
print(f"beat along stripe, twist error 0.01 deg: {beat_twist/1e3:.2f} um")
dnu = e * (np.sqrt(nu + 0.01) - np.sqrt(nu))
print(f"twist change if nu is larger by 0.01: {np.degrees(dnu):.4f} deg")
print(f"potential range, no rigid shift: {1e3*np.ptp(fine):.1f} meV")
print(f"potential range, sideways shift a/4: {1e3*np.ptp(shifted):.1f} meV")
print(f"gap 1 to 2 with 10 meV harmonic at 2G: {1e3*gap(H0, Hpi, 0):.2f} meV")
print(f"gap 2 to 3 with 10 meV harmonic at 2G: {1e3*gap(H0, Hpi, 1):.2f} meV")
print(f"layer offset for rough 3 eV deform. potential: {1e3*offset_layer:.1f} meV")
print(f"edge shift from strain offset alone, rough 300 meV coupling: {1e3*edge_shift:.2f} meV")
print(f"thermal energy at 4 K: {4*kT:.3f} meV")
print(f"thermal energy at 300 K: {300*kT:.2f} meV")
print(f"2D Young modulus (rough input): {young:.0f} N/m")
print(f"adhesion amplitude (rough input): {1e3*adhesion:.0f} meV per cell")
stored = 0.25 * young * e**2 * to_cell
print(f"stored uniform strain energy, shared: {1e3*stored:.2f} meV per cell")
print(f"energy gained by relaxation: {-1e3*best.fun/N:.2f} meV per cell")
moved = np.linalg.norm(u - u.mean(axis=0), axis=1).max()
print(f"largest relaxation displacement about mean: {moved:.3f} nm")
print(f"mean sideways shift after relaxation: {u.mean(axis=0) @ side:.3f} nm")
print(f"relaxed hole potential minimum: {1e3*Ur.min():.1f} meV")
print(f"relaxed hole potential maximum: {1e3*Ur.max():.1f} meV")
print("relaxed lowest four levels at q=0: "
      + ", ".join(f"{1e3*x:.2f}" for x in R0[:4]) + " meV")
print(f"relaxed gap, minibands 1 to 2: {1e3*gap(R0, Rpi, 0):.2f} meV")
print(f"relaxed gap, minibands 2 to 3: {1e3*gap(R0, Rpi, 1):.2f} meV")
print(f"relaxed width of miniband 1: {1e3*abs(Rpi[0]-R0[0]):.3f} meV")
print("no test failed")
```

Printed output:

```
lattice constant (rough input): 0.316 nm
Poisson ratio (rough input): 0.25
heterostrain (input): 2.0 %
hole mass (rough input): 1.0 m_e
first-star potential V1 (rough input): 40 meV
collapse twist, first order: 0.01000 rad = 0.5730 deg
exact collapse twist, one layer strained: 0.009963 rad
exact collapse twist, strain shared: 0.0099999 rad
stripe angle from strain axis, first order: 63.43 deg
strain axis angle from chosen G: -26.57 deg
stacking gradient e(1+nu): 0.0250 (no unit)
stripe period, first order: 21.89 nm
first-order wavelengths, strain axis along G: 12.24, 182.70, 13.12 nm
hole potential minimum: -120.0 meV
hole potential maximum: 240.0 meV
potential midway between AB and BA: -80.0 meV
lowest four levels at q=0: -102.73, -101.59, -76.58, -64.94 meV
gap, minibands 1 to 2: 1.15 meV
gap, minibands 2 to 3: 25.01 meV
width of miniband 1 is below: 1e-06 meV
kinetic energy along stripe at k=0.1/nm: 0.381 meV
NEGLECTED EFFECTS
beat along stripe, second order, one layer: 10.56 um
beat along stripe, twist error 0.01 deg: 2.26 um
twist change if nu is larger by 0.01: 0.0113 deg
potential range, no rigid shift: 360.0 meV
potential range, sideways shift a/4: 160.0 meV
gap 1 to 2 with 10 meV harmonic at 2G: 0.04 meV
gap 2 to 3 with 10 meV harmonic at 2G: 48.23 meV
layer offset for rough 3 eV deform. potential: 45.0 meV
edge shift from strain offset alone, rough 300 meV coupling: 0.84 meV
thermal energy at 4 K: 0.345 meV
thermal energy at 300 K: 25.85 meV
2D Young modulus (rough input): 130 N/m
adhesion amplitude (rough input): 14 meV per cell
stored uniform strain energy, shared: 7.02 meV per cell
energy gained by relaxation: 13.42 meV per cell
largest relaxation displacement about mean: 0.087 nm
mean sideways shift after relaxation: -0.079 nm
relaxed hole potential minimum: -115.6 meV
relaxed hole potential maximum: -76.7 meV
relaxed lowest four levels at q=0: -102.41, -101.52, -85.20, -79.62 meV
relaxed gap, minibands 1 to 2: 0.88 meV
relaxed gap, minibands 2 to 3: 16.31 meV
relaxed width of miniband 1: 0.007 meV
no test failed
```
